# Mean Distance from the Wall in a Triangular Quantum Well: test program

```python
"""Mean distance from the wall in a hard-wall triangular well.

Result under test: for V(z) = F*z on z > 0 with psi(0) = 0, every bound
state obeys <z> = (2/3)*E/F, where E/F is the classical turning point.
Symbols: F force (eV/nm), E energy (eV), z distance from the wall (nm),
m mass in electron masses, T kinetic energy, psi normalized wavefunction.
H2M is hbar^2/(2*electron mass) in eV nm^2.
The example uses rough values for a (100) silicon inversion layer.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

H2M = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
KT = const.k * 300.0 / const.e
COULOMB = const.e / const.epsilon_0 * 1e9       # e/epsilon_0 in V nm

# Rough model inputs
FIELD_MV_CM = 0.5
F = FIELD_MV_CM * 0.1                         # eV/nm for one electron
M_HEAVY, M_LIGHT = 0.92, 0.19
EPS_SI, EPS_OX, EPS_HF = 11.7, 3.9, 20.0
DOPING_CM3 = 8e17
BARRIER_OX, M_OX, T_OX = 3.1, 0.5, 1.0          # eV, electron masses, nm
BARRIER_HF, M_HF, T_HF = 1.5, 0.2, 2.0
# valley degeneracy, confinement mass, in-plane density-of-states mass
LADDERS = [(2, M_HEAVY, M_LIGHT),
           (4, M_LIGHT, np.sqrt(M_HEAVY * M_LIGHT))]

# Exact triangular-well states, with integrals by Gauss-Legendre quadrature
NODES, WEIGHTS = np.polynomial.legendre.leggauss(500)
ZEROS = -ai_zeros(50)[0]


def airy_state(n, mass):
    length = (H2M / (mass * F))**(1 / 3)
    energy = F * length * ZEROS[n - 1]
    top = energy / F + 12 * length
    z = 0.5 * top * (NODES + 1)
    w = 0.5 * top * WEIGHTS
    ai, aip, _, _ = airy(z / length - ZEROS[n - 1])
    norm = np.sqrt(np.sum(w * ai**2))
    slope_wall = airy(-ZEROS[n - 1])[1] / (length * norm)
    return energy, z, w, ai / norm, aip / (length * norm), slope_wall


for mass in (M_HEAVY, M_LIGHT):
    for n in range(1, 51):
        E, z, w, psi, dpsi, slope = airy_state(n, mass)
        mean = np.sum(w * z * psi**2)
        kinetic = H2M / mass * np.sum(w * dpsi**2)
        second = mass / H2M * (F * z - E) * psi
        kin_part = -H2M / mass * np.sum(w * z * dpsi * second)
        pot_part = np.sum(w * (F * z - E) * z * psi * dpsi)
        assert abs(kin_part - kinetic / 2) < 1e-6 * E
        assert abs(pot_part - (E / 2 - F * mean)) < 1e-6 * E
        assert abs(2 * kinetic - F * mean) < 1e-6 * E
        assert abs(H2M / mass * slope**2 / F - 1) < 1e-6
        assert abs(mean * F / E - 2 / 3) < 1e-6

# Classical bouncing particle: time spent is proportional to 1/speed
top_time = quad(lambda x: 1.0, 0, 1, weight='alg', wvar=(0, -0.5))[0]
top_mean = quad(lambda x: x, 0, 1, weight='alg', wvar=(0, -0.5))[0]
classical_ratio = top_mean / top_time
assert abs(classical_ratio - 2 / 3) < 1e-8

# Independent finite-difference solution for any potential beyond the wall
STEP = 0.02
GRID = STEP * np.arange(1, 1200)


def solve(potential, mass, count):
    hop = H2M / (mass * STEP**2)
    energies, vectors = eigh_tridiagonal(
        potential + 2 * hop, -hop * np.ones(len(GRID) - 1),
        select='i', select_range=(0, count - 1))
    return energies, vectors / np.sqrt(STEP)


def lowest_summary(potential):
    """Energy, mean distance, turning point; also tests the virial theorem."""
    energies, states = solve(potential, M_HEAVY, 1)
    energy, density = energies[0], states[:, 0]**2
    mean = STEP * np.sum(GRID * density)
    kinetic = energy - STEP * np.sum(potential * density)
    virial = STEP * np.sum(GRID * np.gradient(potential, STEP) * density)
    assert abs(2 * kinetic - virial) < 1e-3 * energy
    i = np.where(potential < energy)[0][-1]
    turn = GRID[i] + STEP * (energy - potential[i]) / (
        potential[i + 1] - potential[i])
    return energy, mean, turn


levels, states = solve(F * GRID, M_HEAVY, 6)
means = STEP * (GRID @ states**2)
assert np.allclose(means * F / levels, 2 / 3, rtol=1e-3)
exact_levels = [airy_state(n, M_HEAVY)[0] for n in range(1, 7)]
assert np.allclose(levels, exact_levels, rtol=1e-3)
up = solve(1.01 * F * GRID, M_HEAVY, 6)[0]
down = solve(0.99 * F * GRID, M_HEAVY, 6)[0]
assert np.allclose((up - down) / (0.02 * F), means, rtol=1e-3)

# Depletion charge makes the field fall with depth
doping = DOPING_CM3 * 1e-21                   # nm^-3
curvature = COULOMB * doping / EPS_SI
depletion_width = F / curvature
bending = F * depletion_width / 2
V_DEPL = F * GRID - curvature * GRID**2 / 2
depleted = lowest_summary(V_DEPL)


def self_consistent(sheet):
    """Hartree potential of a thermal inversion layer; sheet in nm^-2."""
    extra = np.zeros_like(GRID)
    dos = 1 / (2 * np.pi * H2M)               # per unit mass, spin included
    for _ in range(300):
        solved = [(g, md) + solve(V_DEPL + extra, mz, 8)
                  for g, mz, md in LADDERS]

        def occupations(mu):
            return [g * md * dos * KT * np.logaddexp(0, (mu - e) / KT)
                    for g, md, e, _ in solved]

        first = solved[0][2][0]
        mu = brentq(lambda x: sum(o.sum() for o in occupations(x)) - sheet,
                    first - 1, first + 1)
        occ = occupations(mu)
        density = sum(s[3]**2 @ o for s, o in zip(solved, occ))
        below = cumulative_trapezoid(np.r_[0, density], dx=STEP, initial=0)
        field = COULOMB / EPS_SI * (below[-1] - below)
        new = cumulative_trapezoid(field, dx=STEP, initial=0)[1:]
        change = np.max(np.abs(new - extra))
        if change < 1e-6:
            break
        extra = extra + 0.3 * (new - extra)
    assert change < 1e-6
    centroid = STEP * np.sum(GRID * density) / sheet
    # Total potential drop of a charge layer is fixed by its mean distance
    assert abs(new[-1] / (COULOMB / EPS_SI * sheet * centroid) - 1) < 1e-3
    return (lowest_summary(V_DEPL + extra), centroid,
            occ[0][0] / sheet, mu - first)


hartree = {n: self_consistent(n * 1e-14) for n in (1e12, 5e12)}

# Image repulsion for a thick SiO2 layer
image = COULOMB / (16 * np.pi * EPS_SI) * (EPS_SI - EPS_OX) / (EPS_SI + EPS_OX)
imaged = lowest_summary(F * GRID + image / GRID)

# Penetration into a flat SiO2 barrier, with psi'/mass continuous
E1, z1, w1, psi1, _, _ = airy_state(1, M_HEAVY)
length = (H2M / (M_HEAVY * F))**(1 / 3)


def decay(energy):
    return np.sqrt(M_OX * (BARRIER_OX - energy) / H2M)


def matching(energy):
    ai, aip, _, _ = airy(-energy / (F * length))
    return ai - M_OX / (M_HEAVY * decay(energy) * length) * aip


E_pen = brentq(matching, 0.8 * E1, E1, xtol=1e-14)
kappa = decay(E_pen)
ai, aip, _, _ = airy(z1 / length - E_pen / (F * length))
ai_wall = airy(-E_pen / (F * length))[0]
total = np.sum(w1 * ai**2) + ai_wall**2 / (2 * kappa)
prob_ox = ai_wall**2 / (2 * kappa) / total
mean_si = np.sum(w1 * z1 * ai**2) / total
mean_pen = mean_si - ai_wall**2 / (4 * kappa**2) / total
kin_pen = (H2M / M_HEAVY * np.sum(w1 * aip**2) / length**2 / total
           + H2M / M_OX * kappa**2 * prob_ox)
assert abs(2 * kin_pen - F * mean_si) < 1e-6 * E_pen
assert abs(mean_si - 2 / 3 * (E_pen - BARRIER_OX * prob_ox) / F) < 1e-6

# Semiclassical escape through the tilted SiO2/HfO2 stack
f_ox, f_hf = F * EPS_SI / EPS_OX, F * EPS_SI / EPS_HF
drop_ox = f_ox * T_OX
action = quad(lambda x: np.sqrt(M_OX * (BARRIER_OX - f_ox * x - E1) / H2M),
              0, T_OX)[0]
action += quad(lambda x: np.sqrt(
    M_HF * (BARRIER_HF - drop_ox - f_hf * x - E1) / H2M), 0, T_HF)[0]
transmission = np.exp(-2 * action)
width = F / (2 * np.sqrt(M_HEAVY * E1 / H2M)) * transmission

# Dilute thermal layer in the ideal triangular well
thermal_w, thermal_z = [], []
for g, mz, md in LADDERS:
    for n in range(1, 31):
        E, z, w, psi, _, _ = airy_state(n, mz)
        thermal_w.append(g * md * np.exp(-(E - E1) / KT))
        thermal_z.append(np.sum(w * z * psi**2))
thermal_w = np.array(thermal_w) / np.sum(thermal_w)
thermal_mean = thermal_w @ np.array(thermal_z)

mean1 = np.sum(w1 * z1 * psi1**2)
print(f"Field: {FIELD_MV_CM:.2f} MV/cm; force: {F:.3f} eV/nm")
print(f"Masses heavy, light: {M_HEAVY:.2f}, {M_LIGHT:.2f} electron masses")
print(f"Permittivity Si, SiO2, HfO2: {EPS_SI}, {EPS_OX}, {EPS_HF} (relative)")
print(f"Thermal energy at 300 K: {KT:.4f} eV")
for label, mass, numbers in (("heavy", M_HEAVY, (1, 2, 3, 10)),
                             ("light", M_LIGHT, (1,))):
    for n in numbers:
        E, z, w, psi, dpsi, _ = airy_state(n, mass)
        mean = np.sum(w * z * psi**2)
        kin = H2M / mass * np.sum(w * dpsi**2)
        print(f"{label} n={n}: E {E:.4f} eV, T {kin:.4f} eV, "
              f"F<z> {F * mean:.4f} eV")
        print(f"  turning {E / F:.3f} nm, mean {mean:.3f} nm, "
              f"ratio {mean * F / E:.6f}")
print(f"Lowest mean distance: {10 * mean1:.2f} angstrom")
print(f"Equivalent SiO2 thickness: {mean1 * EPS_OX / EPS_SI:.3f} nm")
print(f"Classical time-average ratio: {classical_ratio:.6f}")
print(f"Dilute 300 K layer: mean {thermal_mean:.3f} nm, "
      f"lowest subband share {thermal_w[0]:.3f}")
print(f"Doping: {DOPING_CM3:.1e} cm^-3")
print(f"Depletion width {depletion_width:.1f} nm, bending {bending:.3f} eV")
for label, result in (("Depletion only", depleted), ("Image added", imaged)):
    e, mean, turn = result
    print(f"{label}: E {e:.4f} eV, mean {mean:.3f} nm")
    print(f"  turning {turn:.3f} nm, ratio {mean / turn:.4f}")
for n, (result, centroid, share, fermi) in hartree.items():
    e, mean, turn = result
    print(f"Self-consistent at {n:.0e} cm^-2: E {e:.4f} eV")
    print(f"  lowest mean {mean:.3f} nm, turning {turn:.3f} nm, "
          f"ratio {mean / turn:.4f}")
    print(f"  all-electron mean {centroid:.3f} nm, lowest share {share:.3f}")
    print(f"  Fermi level minus lowest level: {fermi:.4f} eV")
print(f"SiO2 barrier {BARRIER_OX} eV, mass {M_OX}, thickness {T_OX} nm")
print(f"HfO2 barrier {BARRIER_HF} eV, mass {M_HF}, thickness {T_HF} nm")
print(f"With penetration: E {E_pen:.4f} eV, mean {mean_pen:.3f} nm")
print(f"  turning {E_pen / F:.3f} nm, ratio {mean_pen * F / E_pen:.4f}")
print(f"  probability in oxide: {prob_ox:.2e}")
print(f"SiO2 field: {10 * f_ox:.2f} MV/cm; HfO2: {10 * f_hf:.2f} MV/cm")
print(f"Stack transmission: {transmission:.1e}; level width: {width:.1e} eV")
print("tests ok")
```

Printed output:

```
Field: 0.50 MV/cm; force: 0.050 eV/nm
Masses heavy, light: 0.92, 0.19 electron masses
Permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0 (relative)
Thermal energy at 300 K: 0.0259 eV
heavy n=1: E 0.1098 eV, T 0.0366 eV, F<z> 0.0732 eV
  turning 2.196 nm, mean 1.464 nm, ratio 0.666667
heavy n=2: E 0.1920 eV, T 0.0640 eV, F<z> 0.1280 eV
  turning 3.839 nm, mean 2.559 nm, ratio 0.666667
heavy n=3: E 0.2592 eV, T 0.0864 eV, F<z> 0.1728 eV
  turning 5.184 nm, mean 3.456 nm, ratio 0.666667
heavy n=10: E 0.6024 eV, T 0.2008 eV, F<z> 0.4016 eV
  turning 12.048 nm, mean 8.032 nm, ratio 0.666667
light n=1: E 0.1857 eV, T 0.0619 eV, F<z> 0.1238 eV
  turning 3.715 nm, mean 2.477 nm, ratio 0.666667
Lowest mean distance: 14.64 angstrom
Equivalent SiO2 thickness: 0.488 nm
Classical time-average ratio: 0.666667
Dilute 300 K layer: mean 1.692 nm, lowest subband share 0.782
Doping: 8.0e+17 cm^-3
Depletion width 40.4 nm, bending 1.010 eV
Depletion only: E 0.1082 eV, mean 1.486 nm
  turning 2.225 nm, ratio 0.6680
Image added: E 0.1230 eV, mean 1.555 nm
  turning 2.327 nm, ratio 0.6682
Self-consistent at 1e+12 cm^-2: E 0.1256 eV
  lowest mean 1.419 nm, turning 2.113 nm, ratio 0.6716
  all-electron mean 1.671 nm, lowest share 0.775
  Fermi level minus lowest level: -0.0406 eV
Self-consistent at 5e+12 cm^-2: E 0.1863 eV
  lowest mean 1.241 nm, turning 1.815 nm, ratio 0.6836
  all-electron mean 1.466 nm, lowest share 0.806
  Fermi level minus lowest level: 0.0133 eV
SiO2 barrier 3.1 eV, mass 0.5, thickness 1.0 nm
HfO2 barrier 1.5 eV, mass 0.2, thickness 2.0 nm
With penetration: E 0.1055 eV, mean 1.377 nm
  turning 2.110 nm, ratio 0.6527
  probability in oxide: 7.10e-04
SiO2 field: 1.50 MV/cm; HfO2: 0.29 MV/cm
Stack transmission: 1.8e-10; level width: 2.7e-12 eV
tests ok
```
